Dear colleague,

In the high-field regime of the model below, the steady oxide thickness on tantalum depends on the dissolution current through a logarithm, whereas the steady metal etch rate is proportional to it. I derive both below and follow each parameter to its limits.

**Model and scaling**

Let $V>0$ be the potential drop across the Ta$_2$O$_5$ film, counted from the value at which the driving force for growth vanishes. All anodic current forms oxide, with growth current density $i_g=i_0e^{BV/L}$. The fluoride solution dissolves the oxide chemically, at a rate written as a constant equivalent current density $i_d$. With five electrons per Ta atom,

$$\frac{dL}{dt}=\kappa\,(i_g-i_d),\qquad \kappa=\frac{\Omega_{ox}}{5e},$$

where $\Omega_{ox}$ is the oxide volume per Ta atom and $e$ the elementary charge.

The quantities $L,V,B,i_0,i_d,\kappa$ and a relaxation time $\tau$ carry four independent dimensions: length, voltage, current density and time. Three groups remain: $L/(BV)$, $r=i_d/i_0$ and $\kappa i_d\tau/L$. The first and third are therefore functions of $r$.

**Steady state**

Setting $i_g=i_d$ gives, for $r>1$,

$$L=\frac{BV}{\ln r}.$$

It is stable, because $i_g$ falls as $L$ rises. With $\Omega_M$ the metal volume per atom, the metal recedes at

$$v_M=\frac{\Omega_M\, i_g}{5e}\;\to\;\frac{\Omega_M\, i_d}{5e}.$$

At fixed valence and atomic volume, the steady rate is set by $i_d$; $V$, $B$ and $i_0$ drop out.

**Dissolution close to $i_0$**

Put $r=1+\delta$ with small $\delta>0$. Then

$$\frac{L}{BV}=\frac1\delta+\frac12+O(\delta),$$

which diverges. For $r\le1$ this law has $i_g>i_d$ at every finite $L$, so the film grows without bound. The cause is the missing reverse current. For a symmetric hopping barrier, $i_g=2i_0\sinh(BV/L)$, and with $x=BV/L$

$$x=\operatorname{arsinh}\frac r2=\ln\frac{r+\sqrt{r^2+4}}{2}.$$

This gives a finite thickness for every $r>0$. Its limits are

$$L\simeq\frac{2BV}{r}\left(1+\frac{r^2}{24}\right)\quad(r\ll1),$$

$$L\simeq\frac{BV}{\ln r}\left(1-\frac{1}{r^2\ln r}\right)\quad(r\gg1).$$

The first is ohmic growth, the second the high-field result. I place the crossover at $r=2$, where the two terms under the root are equal.

**Sensitivity and relaxation**

Differentiating the thickness, and linearising the rate equation about it, gives the same function twice:

$$-\frac{d\ln L}{d\ln i_d}=\frac{\kappa i_d\tau}{L}=\frac{\tanh x}{x}.$$

It tends to $1-x^2/3$ for small $x$ and to $(1-2e^{-2x})/x$ for large $x$. In the ohmic regime $L\propto1/i_d$ and $\tau\simeq L/(\kappa i_d)$. In the high-field regime the exponent shrinks to $1/\ln r$ and $\tau\simeq L/(\kappa i_d\ln r)$.

The remaining parameters act as follows.

- **$i_0$:** at fixed $i_d$, $L$ is proportional to $i_0$ when $i_0\gg i_d$, and falls logarithmically as $i_0\to0$.
- **$V$ and $B$:** $L$ is linear in each, with no correction. If the continuum description requires $L$ to exceed a repeat length $a$, the high-field result requires $V>V_a=a\ln r/B$.
- **$\kappa$:** it leaves $L$ unchanged and scales $\tau$ as $1/\kappa$.

**Numbers for a model film**

Take $V$ = 5 V. I assume $B$ = 50 nm/V, $i_0$ = 10⁻¹⁶ A/cm², $i_d$ = 10⁻⁵ A/cm², $\Omega_{ox}$ = 0.045 nm³, $\Omega_M$ = 0.018 nm³ and $a$ = 0.4 nm. The results belong to this model.

| Quantity | Value |
|---|---|
| $\ln r$ | 25.3 |
| $L$ | 9.87 nm |
| $L$ with $i_d$ ten times larger | 9.05 nm |
| steady $v_M$ | 0.00225 nm/s |
| $\tau$ | 69.4 s |
| $V_a$ | 0.203 V |
| crossover $i_d=2i_0$ | 2.00 × 10⁻¹⁶ A/cm² |
| relative reverse-current correction to $L$, magnitude | 3.9 × 10⁻²⁴ |

The tenfold increase in $i_d$ multiplies $v_M$ by ten. The model film lies on the high-field side of the crossover. Varying $r$ at the same $BV$ shows the passage between regimes:

| $r$ | $L$ with reverse current (nm) | $L$ without it (nm) |
|---|---|---|
| 1/10 | 5000 | no steady state |
| 1 | 520 | no steady state |
| 2 | 284 | 361 |
| 10 | 108 | 109 |

**A voltage step you can use as a test**

Raise $V$ suddenly to $(1+\varepsilon)V$. Before $L$ responds, the high-field current jumps from $i_d$ to $i_d r^{\varepsilon}$. It then returns to $i_d$ as the film thickens by $\varepsilon L$. Integrating $i_g-i_d$ over the transient gives an extra metal loss of

$$\Delta h=\frac{\Omega_M}{\Omega_{ox}}\,\varepsilon L.$$

For a step to 5.5 V, the model current jumps by a factor of 12.6 and the extra loss is 0.395 nm. The final etch rate equals the initial one: the voltage step changes the total depth by a fixed offset and leaves the steady slope unchanged.